# Inferring a packet's shift and natural length from its masking bias

An n-channel charge-trap transistor stores electrons in a packet of width $w$ abutting the drain. Find its flat-band shift $D>0$ and the natural length $\lambda$ from these values, made for the exercise and rounded as a numerical potential calculation would report them:

| Quantity | Value |
|---|---|
| Packet width $w$ | 50 nm |
| $B=V_{bi}-\psi_0$ | 0.40 V |
| Lowest drain bias $V_m$ that leaves no barrier | 2.36 V |
| $m=\psi(w/2)-\psi_0$ at that bias | 0.543 V |

The rounding half-widths are 5 mV for $V_m$ and 0.5 mV for $m$. Take $w$ and $B$ as exact.

**Conventions.** Distance $y$ runs from the drain into the channel. Potentials are referred to the neutral body, which is tied to the source, and $\psi_0$ is the long-channel potential without the packet. A barrier for electrons is a place where $u=\psi-\psi_0<0$.

## Step 1: the potential

Quasi-two-dimensional theory, with constant $\lambda$, fixed gate bias and mobile charge omitted, gives

$$\lambda^2u''=u+D\quad(0<y<w),\qquad \lambda^2u''=u\quad(y>w).$$

The source is placed at infinity, so $u=u_we^{-(y-w)/\lambda}$ beyond the packet.

**Predict:** which point decides whether a barrier remains?

Matching $u$ and $u'$ at $y=w$ gives, inside the packet,

$$u=D\left[\cosh\frac{w-y}{\lambda}-1\right]+u_we^{(w-y)/\lambda}.$$

If $u_w\ge0$, then $u\ge0$ everywhere; if $u_w<0$, the packet edge itself is a barrier. The inner edge decides.

## Step 2: the masking bias

At the drain $u(0)=V_D+B$. Setting $y=0$ and requiring $u_w\ge0$ gives

$$V_D\ge D\left[\cosh\frac{w}{\lambda}-1\right]-(V_{bi}-\psi_0).$$

Equality defines $V_m$, where $u_w=0$. With $U=V_m+B$ and $\theta=w/(2\lambda)$, the two readings obey

$$U=D(\cosh2\theta-1),\qquad m=D(\cosh\theta-1).$$

## Step 3: the inversion

**Predict:** which combination eliminates $D$?

The ratio does. Since $\cosh2\theta-1=2(\cosh\theta-1)(\cosh\theta+1)$,

$$c\equiv\cosh\theta=\frac{U}{2m}-1,\qquad \lambda=\frac{w}{2\,\text{arcosh}\,c},\qquad D=\frac{m}{c-1}=\frac{2m^2}{U-4m}.$$

A solution with $\theta>0$ requires $U>4m$. Here $U=$ 2.76 V and $4m=$ 2.17 V, so $c=$ 1.541 and $\theta=$ 0.9986.

## Step 4: the errors

**Predict:** do errors in $V_m$ push $D$ and $\lambda$ the same way?

Differentiation, with $\delta U=\delta V_m$, gives

$$\delta D=-\frac{D}{U-4m}\,\delta V_m+\frac{4m(U-2m)}{(U-4m)^2}\,\delta m,$$

$$\delta\lambda=\frac{\lambda}{\theta\sinh\theta}\left[-\frac{\delta V_m}{2m}+\frac{U}{2m^2}\,\delta m\right].$$

They do: too high a $V_m$ lowers both, and too high an $m$ raises both. Adding the magnitudes of the terms gives the first-order rounding bounds:

$$D=(1.003\pm0.014)\ \text{V},\qquad \lambda=(25.04\pm0.15)\ \text{nm}.$$

Because $U-4m=2D(c-1)^2$, the coefficient of $\delta V_m$ in $\delta D$ is $-1/[2(c-1)^2]$, which tends to $-2/\theta^4$ as $\theta\to0$. For fixed reading errors, a packet much narrower than $\lambda$ therefore leaves $D$ poorly determined.